# Radiative coefficient of a direct-gap semiconductor and its temperature law

## Result

Electrons of density $n$ and holes of density $p$ in a bulk direct-gap semiconductor recombine radiatively at the rate $R=Bnp$ per unit volume. For nondegenerate carriers and vertical ($k$-conserving) transitions,

$$B=\sum_j w_j\,\frac{A}{2}\,\lambda_j^3,\qquad \lambda_j=\sqrt{\frac{2\pi\hbar^2}{(m_c+m_j)k_BT}},\qquad w_j=\frac{m_j^{3/2}}{\sum_i m_i^{3/2}},$$

$$A=\frac{n_r e^2E_P\,\bar E}{6\pi\varepsilon_0\hbar^2m_0c^3},\qquad \bar E=E_g+\tfrac32k_BT .$$

The index $j$ runs over heavy and light holes, $m_c$ and $m_j$ are the electron and hole masses, $n_r$ is the refractive index and $E_g$ the gap. The Kane energy $E_P=2P^2/m_0$ contains the momentum matrix element $P$ between the $s$-like conduction state and a $p$-like valence orbital. Since $\lambda_j^3\propto T^{-3/2}$, so is $B$, up to the weak factor $\bar E$. The power law is therefore a leading-order statement for $k_BT\ll E_g$, with gap, index and matrix element held fixed.

The model has isotropic parabolic bands, each with two spin states. Carriers are thermalized at one temperature $T$ and do not interact. The index is constant over the emission line. The split-off holes are left out, and so is the photon's momentum.

## First derivation: counting emission events

**One pair of states.** The coupling to light is $(e/m_0)\mathbf A\cdot\mathbf p$. For emission into an empty mode of frequency $\omega$ in volume $V$, the squared amplitude of the vector potential is $\hbar/(2\varepsilon_0n_r^2\omega V)$. The number of modes per unit energy, solid angle and polarization is $Vn_r^3\omega^2/(8\pi^3c^3\hbar)$. With photon energy $E=\hbar\omega$, the golden rule gives

$$\frac{2\pi}{\hbar}\,\frac{e^2}{m_0^2}\,\frac{\hbar}{2\varepsilon_0n_r^2\omega}\,\frac{n_r^3\omega^2}{8\pi^3c^3\hbar}\sum_{\rm pol}\int d\Omega\,|\mathbf e\cdot\mathbf p|^2 .$$

For a photon direction $\hat{\mathbf q}$, the two polarizations give $|\mathbf p|^2-|\hat{\mathbf q}\cdot\mathbf p|^2$. The directional average of the second term is $|\mathbf p|^2/3$, so the angular integral is $4\pi\cdot\frac23|\mathbf p|^2=\frac{8\pi}{3}|\mathbf p|^2$. The numerical factors combine to $2\pi\cdot\frac12\cdot\frac1{8\pi^3}\cdot\frac{8\pi}3=\frac1{3\pi}$, and the rate is

$$\frac{n_re^2E\,|\mathbf p|^2}{3\pi\varepsilon_0\hbar^2m_0^2c^3}.$$

**Sum over a hole pair.** Take $\mathbf k$ along $z$. Up to phases, the heavy states are $(X+iY)\!\uparrow\!/\sqrt2$ and $(X-iY)\!\downarrow\!/\sqrt2$, and the light states are

$$\frac{(X+iY)\!\downarrow-2Z\!\uparrow}{\sqrt6},\qquad \frac{(X-iY)\!\uparrow+2Z\!\downarrow}{\sqrt6}.$$

Momentum does not flip spin. A conduction electron $S\!\uparrow$ therefore couples to the first heavy state alone, with $|\mathbf p|^2=P^2(\frac12+\frac12)=P^2$. With the two light states it has $P^2(\frac46+\frac26)=P^2$. Spin down gives the same sums. Rotating orbitals and spins together carries the result to any direction of $\mathbf k$, because the sum over both conduction spins does not depend on the spin axis.

Each conduction spin state thus has strength $P^2=m_0E_P/2$ to each hole pair. Inserting this gives the rate to a completely vacant pair,

$$A(E)=\frac{n_re^2E_PE}{6\pi\varepsilon_0\hbar^2m_0c^3}.$$

**Sum over carriers.** Let $f_c$ be the electron occupation and $f_{hj}$ the probability that a valence state is vacant. With two conduction spins,

$$R=\frac1V\sum_{\mathbf k}\sum_j2A(E_j)f_cf_{hj},\qquad E_j=E_g+\frac{\hbar^2k^2}{2m_{rj}},\qquad \frac1{m_{rj}}=\frac1{m_c}+\frac1{m_j}.$$

In the nondegenerate regime both occupations are Boltzmann factors, normalized to the densities:

$$f_c=\frac n{N_c}e^{-\hbar^2k^2/2m_ck_BT},\qquad f_{hj}=\frac p{N_v}e^{-\hbar^2k^2/2m_jk_BT},$$

$$N_c=2\left(\frac{m_ck_BT}{2\pi\hbar^2}\right)^{3/2},\qquad N_v=2\sum_i\left(\frac{m_ik_BT}{2\pi\hbar^2}\right)^{3/2}.$$

The exponents add to $-\hbar^2k^2/2m_{rj}k_BT$. Replacing the sum by an integral,

$$\int\frac{d^3k}{(2\pi)^3}e^{-\hbar^2k^2/2m_{rj}k_BT}=\left(\frac{m_{rj}k_BT}{2\pi\hbar^2}\right)^{3/2}.$$

Under this Gaussian weight the mean of $\hbar^2k^2/2m_{rj}$ is $\frac32k_BT$. Since $A(E)$ is linear in $E$, its average is $A(\bar E)=A$. Hence

$$B=\frac{R}{np}=\sum_j\frac{2A}{N_cN_v}\left(\frac{m_{rj}k_BT}{2\pi\hbar^2}\right)^{3/2}
=\frac A2\left(\frac{2\pi\hbar^2}{k_BT}\right)^{3/2}\sum_j\frac{(m_{rj}/m_c)^{3/2}}{\sum_im_i^{3/2}} .$$

Because $m_{rj}/m_c=m_j/(m_c+m_j)$, each term equals $w_j(m_c+m_j)^{-3/2}$, and the stated result follows.

**Where the power comes from.** Each Cartesian component of an electron's $\mathbf k$ has variance $m_ck_BT/\hbar^2$, and that of a vacant state has $m_jk_BT/\hbar^2$. For independent carriers the difference of the two wavevectors has the summed variance. Its probability density at zero is

$$D_j(0)=\left[\frac{\hbar^2}{2\pi(m_c+m_j)k_BT}\right]^{3/2},\qquad (2\pi)^3D_j(0)=\lambda_j^3 .$$

An electron therefore finds on average $pw_j\lambda_j^3$ vacancies at its own $\mathbf k$ in band $j$. Each of the two states in the pair contributes $A/2$ on average over spin, which reproduces $B$. Heating spreads the carriers over more wavevectors and makes a match rarer.

If transitions were instead allowed, with constant strength, for any mismatch within a window much wider than the thermal spread, nearly every pair would qualify and this temperature dependence would vanish. Random sampling of electron and heavy-hole wavevectors shows both cases. On warming from 150 to 300 K, with the window fixed, the chance of a match falls by a factor of about 2.8, as $2^{3/2}$ suggests, for a window whose radius is one quarter of the 300 K spread (the standard deviation of one component of the difference). For a window of six times that spread the ratio is 1.

## Second derivation: balance with thermal radiation

**Absorption.** Let a classical wave have vector potential amplitude $A_0$ and polarization $\mathbf e$. The part of the field that raises an electron has amplitude $A_0/2$, so the transition rate per volume is

$$\frac{2\pi}\hbar\frac{e^2A_0^2}{4m_0^2}\,\frac1V\sum|\mathbf e\cdot\mathbf p|^2\delta(E_j-E).$$

The intensity is $\frac12n_rc\varepsilon_0\omega^2A_0^2$. Multiplying the rate by $\hbar\omega$ and dividing by the intensity gives

$$\alpha(E)=\frac{\pi e^2\hbar}{n_rc\varepsilon_0m_0^2E}\,\frac1V\sum|\mathbf e\cdot\mathbf p|^2\delta(E_j-E).$$

Here the valence band is taken as full and the conduction band as empty. Averaged over directions of $\mathbf k$, one component of $\mathbf p$ carries a third of the strength, or $P^2/3$ per conduction spin and hole pair. For each spin, the density of vertical pairs is $(1/4\pi^2)(2m_{rj}/\hbar^2)^{3/2}\sqrt{E-E_g}$. Therefore

$$\alpha=\sum_j\frac{\pi e^2\hbar}{n_rc\varepsilon_0m_0^2E}\,\frac{2P^2}{3}\,\frac1{4\pi^2}\left(\frac{2m_{rj}}{\hbar^2}\right)^{3/2}\sqrt{E-E_g}.$$

**Balance.** In equilibrium each transition is balanced by its reverse. Let $f_v$ be the valence occupation and $N$ the mean photon number of a mode. The Fermi functions give $f_c(1-f_v)/[f_v(1-f_c)]=e^{-E/k_BT}$, and Planck's law gives $N/(N+1)=e^{-E/k_BT}$. Hence $Nf_v(1-f_c)=(N+1)f_c(1-f_v)$. The left side is absorption. A classical wave drives the downward transition equally strongly, which accounts for $Nf_c(1-f_v)$ on the right; the remaining term must be spontaneous emission. Moving the stimulated term to the left gives $N(f_v-f_c)=f_c(1-f_v)$: net absorption of thermal light equals spontaneous emission. For nondegenerate carriers $f_v-f_c\simeq1$, so the $\alpha$ above applies.

The photon density per unit energy is $n_r^3E^2/(\pi^2\hbar^3c^3)$ times the Planck occupation, and light travels at $c/n_r$. The equilibrium emission rate is

$$R_0=\int_{E_g}^\infty\alpha(E)\,\frac{n_r^2E^2}{\pi^2\hbar^3c^2}\,\frac{dE}{e^{E/k_BT}-1}.$$

For $E_g\gg k_BT$ the last factor is $e^{-E/k_BT}$. The remaining integral is

$$\int_{E_g}^\infty E\sqrt{E-E_g}\,e^{-E/k_BT}dE=\frac{\sqrt\pi}2(k_BT)^{3/2}\bar E\,e^{-E_g/k_BT}.$$

The numerical prefactor of $R_0$ before integration is $\pi\cdot\frac23\cdot\frac1{4\pi^2}\cdot\frac1{\pi^2}=\frac1{6\pi^3}$. Thus

$$R_0=\sum_j\frac{n_re^2P^2\bar E}{12\pi^{5/2}\varepsilon_0m_0^2\hbar^2c^3}\left(\frac{2m_{rj}k_BT}{\hbar^2}\right)^{3/2}e^{-E_g/k_BT}.$$

In terms of $A=n_re^2P^2\bar E/(3\pi\varepsilon_0\hbar^2m_0^2c^3)$ the fraction is $A/(4\pi^{3/2})$. The bracket to the power $3/2$ is $8\pi^{3/2}(m_{rj}k_BT/2\pi\hbar^2)^{3/2}$. So

$$R_0=\sum_j2A\left(\frac{m_{rj}k_BT}{2\pi\hbar^2}\right)^{3/2}e^{-E_g/k_BT}.$$

Equilibrium also fixes $n_0p_0=N_cN_ve^{-E_g/k_BT}$. The exponentials cancel in $B=R_0/(n_0p_0)$, leaving the expression of the first derivation. In this route $R_0$ carries $T^{3/2}$ and $N_cN_v$ carries $T^3$, besides the common exponential and $\bar E$; their quotient gives $T^{-3/2}$.

## What each derivation assumes

Both use the same bands, matrix elements and vertical selection rule. The first needs a quantized field, since it computes emission into empty modes. It needs no equilibrium between electrons and holes, because $n$ and $p$ enter as separate normalizations.

The second treats the wave classically and takes spontaneous emission from Planck's law. It yields the rate in equilibrium alone. Carrying $B$ over to an injected population requires that electrons and holes each keep a Boltzmann distribution at the same $T$, with heavy and light holes in their equilibrium ratio, so that injection multiplies every product $f_cf_{hj}$ by the common factor $np/n_0p_0$. In return, its balance integral accepts a measured absorption spectrum in place of the band model, provided $n_0p_0$ belongs to the same material and temperature.

## Corrections to the power law

**Photon energy.** Differentiating $\ln B=\text{const}-\frac32\ln T+\ln\bar E$ at fixed gap gives

$$\frac{d\ln B}{d\ln T}=-\frac32+\frac{\frac32k_BT}{E_g+\frac32k_BT}.$$

**Onset of degeneracy.** Write $\nu=n/N_c$, $x=\hbar^2k^2/2m_ck_BT$, and let $z$ be the electron fugacity. To second order $f_c=ze^{-x}-z^2e^{-2x}$ and $\nu=z-z^2/2^{3/2}$. Inverting, $z=\nu+\nu^2/2^{3/2}$ and

$$f_c=\nu e^{-x}+\nu^2\left(2^{-3/2}e^{-x}-e^{-2x}\right).$$

The term in $e^{-2x}$ replaces $1/m_c$ by $2/m_c$ in the Gaussian integral. With the small change in mean photon energy neglected, the contribution of band $j$ is multiplied by

$$1-\frac n{N_c}\left[\left(\frac{m_c+m_j}{m_c+2m_j}\right)^{3/2}-2^{-3/2}\right].$$

The bracket is positive, so at fixed $A$ the coefficient $B$ falls: exclusion pushes electrons to larger $k$, where fewer holes match them. The neglected rise in photon energy acts the other way. For the GaAs values below it lowers the heavy-hole coefficient of $n/N_c$ from 0.034 to 0.029. Since the bracket tends to zero for $m_j\gg m_c$, in a narrow-gap material this rise can reverse the sign of the heavy-hole term. Hole degeneracy adds the same expression with $m_c$ and $m_j$ exchanged and $n/N_c$ replaced by $p/N_v$. As $N_c\propto T^{3/2}$, cooling at fixed density eventually breaks the nondegenerate law.

## Worked example

Take rough typical values for GaAs at 300 K: $E_g=1.42$ eV, $E_P=25$ eV, $n_r=3.6$, $m_c=0.067\,m_0$, and hole masses $0.50\,m_0$ and $0.08\,m_0$. Let $n=p=10^{17}$ cm$^{-3}$. With $k_BT=25.85$ meV, $\bar E=1.459$ eV. Using the fine-structure constant $\alpha_f=e^2/(4\pi\varepsilon_0\hbar c)$,

$$A=\frac{2\alpha_f n_rE_P\bar E}{3\hbar m_0c^2}=1.90\times10^9\ {\rm s^{-1}}.$$

The thermal wavelengths are 5.715 nm for heavy and 11.22 nm for light pairs, and the weights are 0.940 and 0.060. Therefore

$$B_{hh}=0.940\times0.950\times10^9\times(5.715\times10^{-7})^3=1.67\times10^{-10},$$

$$B_{lh}=0.060\times0.950\times10^9\times(11.22\times10^{-7})^3=0.81\times10^{-10},$$

in cm$^3$/s. The unrounded parts add to $B=2.47\times10^{-10}$ cm$^3$/s. Light holes are 6% of the holes but supply about a third of $B$, because their lighter pairs have a larger $\lambda_j^3$. A direct $k$-sum with Fermi occupations at $10^{12}$ cm$^{-3}$ and the numerical balance integral both give $2.473\times10^{-10}$ cm$^3$/s. At the chosen density $R=2.47\times10^{24}$ cm$^{-3}$s$^{-1}$, and the radiative lifetime $n/R$ is 40 ns.

At fixed gap the local exponent is $-1.473$. Cooling to 200 K gives $4.50\times10^{-10}$ cm$^3$/s, against 4.54 in the same units from a pure $-3/2$ law started at 300 K. At 400 K the values are 1.62 and 1.61.

For degeneracy, $n/N_c=0.23$ and $p/N_v=0.011$. Weighted by the two contributions to $B$, the first-order formula predicts a reduction of 2.2%; the full Fermi $k$-sum gives 2.0%. At $10^{18}$ cm$^{-3}$ that sum gives 17%.

## The model beside a real LED

The rate found above corresponds to a radiative current density of 4 A/cm$^2$ in a GaAs layer 0.1 µm thick, or 40 A/cm$^2$ at 1 µm, and measured room-temperature coefficients are roughly a few $10^{-10}$ cm$^3$/s, the size found here. The assumption that fails most strongly is that carriers are uncorrelated. Attraction raises the probability of finding an electron and a hole together. With a static dielectric constant of 12.9 and no screening by free carriers, it would multiply $B$ by 4.4, counting scattering and bound pairs. A static Debye-screened potential at $10^{17}$ cm$^{-3}$ gives a factor 3.1, or about $7.6\times10^{-10}$ cm$^3$/s. This is a crude estimate: the Debye length is 9.6 nm, so a sphere of that radius holds on average fewer than one carrier, while Debye theory supposes many. The rough agreement with measurement therefore does not confirm the free-carrier value to better than a factor of a few. A step absorption of $0.8$ to $1\times10^4$ cm$^{-1}$ at the gap, roughly the size seen in pure GaAs, put into the balance integral with the $n_0p_0$ of this model gives $5$ to $7\times10^{-10}$ cm$^3$/s, nearer the values with attraction.

At this density and below, attraction also steepens the temperature law. The screened estimate shifts the exponent by $-0.30$ at a fixed $10^{17}$ cm$^{-3}$; without screening, the low-density limit, the shift is $-0.78$. A gap falling by a rough 0.45 meV/K, entered in $\bar E$ alone with masses and index fixed, changes the exponent without attraction from $-1.47$ to $-1.57$. Most of that change is undone, back to about $-1.49$, if the electron and light-hole masses scale in proportion to the gap, the index rises by a rough $3\times10^{-4}$ per kelvin and the occupations at $10^{17}$ cm$^{-3}$ are Fermi functions. Nonparabolic bands steepen the law again, by about $-0.1$ to $-0.2$ (see below). Treated as independent factors, these effects give roughly $-1.9$ to $-2.0$ near 300 K at $10^{17}$ cm$^{-3}$. They are not quite independent: the falling masses weaken the attraction on heating, which adds $-0.07$, and a dielectric constant rising by a rough relative $2\times10^{-4}$ per kelvin adds a further $-0.06$. The estimate is then about $-2.0$ to $-2.1$, and steeper at lower density, so $-3/2$ should not be expected as an accurate fit to a real bulk layer. Nor does it apply to a quantum-well active region: with one subband occupied, wavevectors are matched in two dimensions and the same free-carrier argument gives $T^{-1}$.

The other omissions estimated here change $B$ by less than the attraction does. At the rms thermal wavevector, band mixing lowers the squared matrix element by 3%; its effect on the shape of the bands is not included. Photon momentum lowers $B$ by 0.3%. $B$ is sensitive to the heavy-hole mass: an isotropic $0.4\,m_0$ gives $3.3\times10^{-10}$ and $0.6\,m_0$ gives $1.9\times10^{-10}$ cm$^3$/s. The real band is warped. With Luttinger parameters 6.98, 2.06 and 2.93 its mass runs from $0.35\,m_0$ along [100] to $0.89\,m_0$ along [111], and the angular average gives $1.9\times10^{-10}$ cm$^3$/s, the low end of that range. Adding the coupling to the split-off band (0.34 eV) and a conduction nonparabolicity of 0.62 eV$^{-1}$ lowers this to about $1.6\times10^{-10}$ cm$^3$/s and moves the fixed-gap exponent to about $-1.67$. The conduction nonparabolicity alone gives only $-1.49$; the rest comes from the valence band. Most of it, about $-0.15$ of $-0.17$, is due to the 5% or so of holes beyond $k=1.6$ nm$^{-1}$, where a Hamiltonian quadratic in $k$ is least reliable. These figures depend on the parameters: the sets (6.85, 2.10, 2.90), (6.8, 1.9, 2.73) and (7.65, 2.41, 3.28) give $1.5$ to $2.0\times10^{-10}$ cm$^3$/s and exponents from $-1.59$ to $-1.68$. They also depend on the Hamiltonian: eight bands with the first set, including the mixing in the matrix elements, give $1.6\times10^{-10}$ cm$^3$/s and $-1.70$. Finally, an LED reabsorbs part of its own light. Where this regenerates pairs, the net radiative loss is less than $Bnp$, although $B$ itself is unchanged.

## Computed values

```
Inputs (rough typical GaAs values)
temperature: 300 K
gap: 1.42 eV
Kane energy E_P: 25 eV
spin-orbit splitting: 0.34 eV
refractive index: 3.6
static dielectric constant: 12.9
electron mass: 0.067 m0
heavy-hole mass: 0.5 m0
light-hole mass: 0.08 m0
gap temperature slope: -0.45 meV/K
carrier density n = p: 1e+17 cm^-3
Results
thermal energy kB T: 25.85 meV
mean pair energy: 1.459 eV
emission rate A: 1.899e+09 s^-1
1/A: 0.5266 ns
N_c: 4.352e+17 cm^-3
N_v: 9.44e+18 cm^-3
heavy-hole weight w: 0.9398
lambda, heavy pair: 5.715 nm
lambda, light pair: 11.22 nm
B, heavy-hole part: 1.666e-10 cm^3/s
B, light-hole part: 8.076e-11 cm^3/s
B, total: 2.473e-10 cm^3/s
B, explicit k-sum at 1e12 cm^-3: 2.473e-10 cm^3/s
B, detailed balance: 2.473e-10 cm^3/s
absorption 50 meV above gap: 5614 cm^-1
recombination rate B n p: 2.473e+24 cm^-3 s^-1
radiative lifetime n/R: 40.43 ns
B at 200 K, fixed gap: 4.504e-10 cm^3/s
pure -3/2 law at 200 K from 300 K: 4.544e-10 cm^3/s
B at 400 K, fixed gap: 1.621e-10 cm^3/s
pure -3/2 law at 400 K from 300 K: 1.607e-10 cm^3/s
local exponent, formula: -1.4734
local exponent, k-sum: -1.4734
sampled chance ratio 150 K/300 K, narrow window: 2.808
sampled chance ratio 150 K/300 K, wide window: 1
Neglected effects (factors multiply B)
degeneracy factor at 1e17 cm^-3: 0.9796
degeneracy factor at 1e18 cm^-3: 0.8325
pair Rydberg, heavy hole: 4.831 meV
pair Bohr radius, heavy hole: 11.55 nm
Debye length: 9.599 nm
unscreened Coulomb, scattering part: 3.105
unscreened Coulomb, bound part: 1.332
unscreened Coulomb factor, total: 4.437
screened Coulomb factor: 3.085
exponent shift, unscreened Coulomb: -0.780
exponent shift, screened Coulomb: -0.301
local exponent with gap drift, no Coulomb: -1.566
matrix-element factor at rms thermal k: 0.9701
photon-momentum factor: 0.99664
B with heavy-hole mass 0.4 m0: 3.279e-10 cm^3/s
B with heavy-hole mass 0.6 m0: 1.948e-10 cm^3/s
```
